# Silicon optical structure in internal photoemission and its threshold errors

**Question.** Electrons are photoemitted from the valence band of silicon into an oxide, and the yield is plotted against photon energy to find the barrier. Why does the curve show structure near 3.4 and 4.3 eV that has nothing to do with the oxide barrier, and how does that structure distort the extrapolated threshold?

**Answer.** The light must first be absorbed in silicon, and silicon absorbs in a strongly structured way at these energies. The same transitions also decide which energy the excited electron receives. The first effect multiplies the threshold law by a factor that varies with photon energy; the second adds an emission channel with its own onset. A straight-line extrapolation allows for neither.

### From absorbed light to emitted electrons

Let $E=h\nu$ be the photon energy and $\Phi$ the barrier from the top of the silicon valence band to the oxide conduction band. Energies are counted from that valence-band top. A fraction $T$ of the incident photons enters the silicon, which absorbs with coefficient $\alpha$. An electron excited at depth $z$ reaches the interface without losing energy with probability $e^{-z/\lambda}$, where $\lambda$ is the escape depth. The depth integral is

$$\int_0^\infty \alpha e^{-\alpha z}e^{-z/\lambda}\,dz=\frac{\alpha}{\alpha+1/\lambda}=\frac{\alpha\lambda}{1+\alpha\lambda}.$$

Not every such electron can cross. Let $a_{\rm esc}$ be the part of $\alpha$ that produces electrons able to cross, weighted by their crossing probability. Multiplying by $T$ and by $a_{\rm esc}/\alpha$ gives the yield per incident photon,

$$Y=\frac{T\,\lambda\,a_{\rm esc}}{1+\alpha\lambda}.$$

The barrier appears in $a_{\rm esc}$ alone. Structure in $T$ and $\alpha$ therefore stays at fixed photon energy when the barrier changes.

### The smooth threshold law

Take hot electrons moving isotropically, with kinetic energy $K=E_f-E_g$ above the conduction-band edge; $E_f$ is the final energy and $E_g$ the gap. To cross, the energy of motion normal to the interface must exceed $B=\Phi-E_g$, so $K\cos^2\theta>B$. The fraction of all directions that satisfies this is

$$P=\tfrac12\left(1-\sqrt{B/K}\right).$$

With $K=B+u$ and $u\ll B$, $\sqrt{B/K}\approx1-u/2B$, hence $P\approx u/4B=(E_f-\Phi)/4B$.

Suppose now that disorder or phonons relax momentum conservation, and that these non-direct transitions fill final states with a linear upper edge, $c(E-E_f)$ per unit length and energy. With $x=E-\Phi$,

$$a_{\rm esc}=\frac{c}{4B}\int_0^x(x-u)u\,du=\frac{c}{4B}\left(\frac{x^3}{2}-\frac{x^3}{3}\right)=\frac{c\,x^3}{24B}.$$

This is the reason for plotting $Y^{1/3}$: if $T$, $\alpha$ and $c$ are constant, the plot is a straight line reaching zero at $\Phi$.

### What direct transitions add

A photon of a few eV has negligible momentum on the scale of the Brillouin zone, so a direct transition joins valence and conduction states of the same wavevector $\mathbf k$. The imaginary part of the permittivity is

$$\varepsilon_2(E)\propto\frac1{E^2}\sum_{v,c}\int d^3k\,|\mathbf p_{cv}|^2\,\delta(E_c-E_v-E),$$

where $\mathbf p_{cv}$ is the momentum matrix element. The delta function turns the volume integral into one over a surface of constant $E_c-E_v$, with weight $1/|\nabla_{\mathbf k}(E_c-E_v)|$. Where the two bands run parallel this gradient vanishes, many transitions share one photon energy, and $\varepsilon_2$ has an edge or a peak. With refractive index $n$ and extinction coefficient $\kappa$, $\varepsilon_2=2n\kappa$ and $\alpha=2\kappa E/\hbar c=\varepsilon_2E/(n\hbar c)$, so absorption inherits the structure. Reflection does too.

I computed this from the local Cohen–Bergstresser pseudopotential, with a Gaussian broadening of 0.05 eV. The direct gaps are 3.39 eV at the zone centre $\Gamma$, 3.11 eV at L and 3.91 eV at X. The absorption edge is steepest at 3.14 eV, and the main peak of $\varepsilon_2$ is at 4.24 eV. These are the model's counterparts of the structures named in the question; the lower edge comes out about 0.3 eV too low.

Strong absorption does not by itself mean strong emission. At 3.2 eV the absorption edge has been passed, but the mean final energy is 2.18 eV, far below a barrier near 3 eV. The direct channel is still closed there: the 0.03% of directly excited electrons that the calculation places above the barrier are a tail of the Gaussian broadening.

Direct emission needs $E_c\ge\Phi$ as well as $E_c-E_v=E$. Together these require $E_v\ge\Phi-E$. Just above threshold the electron must therefore start close to the valence-band top, which is at $\Gamma$. The vertical transition there costs about 3.4 eV, whatever the oxide. A barrier below this value also admits transitions that start a few tenths of an eV lower and away from $\Gamma$, where the vertical gap is slightly smaller, so the onset can lie somewhat below 3.4 eV. In the calculation, whose wavevector grid fixes onsets only to a few hundredths of an eV, the direct channel opens at 3.29 eV for $\Phi=2.8$ eV and at 3.35 eV for $\Phi=3.1$ eV: the barrier moves by 0.30 eV and the onset by less than 0.1 eV. This is the emission structure near 3.4 eV. It requires a barrier below that energy; for $\Phi=4.3$ eV the direct onset is at 4.37 eV. In the yields below, directly excited electrons are given the same isotropic crossing probability as the others, $(E_f-\Phi)/4B$.

The upper structure acts differently. Take a 10 nm film of index 2.1 on silicon, $\lambda=2$ nm and a barrier of 3.02 eV. From 3.8 to 4.3 eV, $\alpha$ rises from 0.082 to 0.238 nm$^{-1}$ while $T$ falls from 0.544 to 0.391. The optical factor falls from

$$\frac{0.544}{1+0.163}=0.47\quad\text{to}\quad\frac{0.391}{1+0.476}=0.26.$$

More light is reflected, and excitation into states below the barrier uses up more of what enters. Absorption into states above the barrier also grows, so the total yield still rises, but slowly. The slope of $Y^{1/3}$ is about 0.05 eV$^{-1}$ between 4.0 and 4.3 eV and more than twice that between 4.3 and 4.6 eV. The structure is a flattened stretch followed by a recovery, not a yield peak.

### How the extrapolation is bent

Write the yield above threshold as $Y=g(E)\,x^3$, where $g$ holds everything except the ideal cubic law, and let $s=d\ln g/dE$. For $R=Y^{1/3}$,

$$\frac{R'}{R}=\frac13\left(\frac3x+s\right)=\frac{3+xs}{3x}.$$

The tangent at $E$ reaches zero at $E-R/R'$. Since $E=\Phi+x$, the apparent threshold is

$$\Phi_{\rm app}=\Phi+x-\frac{3x}{3+xs}=\Phi+\frac{x^2s}{3+xs}.$$

For a rising plot, $3+xs>0$. A growing $g$ then raises the apparent threshold and a falling $g$ lowers it. For small $|xs|$ the error is $x^2s/3$, so the same optical slope does more harm farther above the barrier. If $xs\to-3$ the plot becomes flat and the intercept runs away.

In the opposite limit, $xs\gg3$,

$$\Phi_{\rm app}\approx E-\frac3s.$$

The barrier has dropped out, apart from what remains of it in $s$. A line through a steep direct onset is governed mainly by that onset, although its intercept need not coincide with it.

### A worked case

Take a hafnium-oxide-like barrier of 3.1 eV at zero field and an oxide field $F=0.2$ MV/cm. If the silicon is treated as a perfect conductor, the electron's image charge and the field give the potential energy $-e^2/(16\pi\varepsilon z)-eFz$ in the oxide, with $\varepsilon=\varepsilon_0n_{\rm ox}^2$. Its maximum is at $z_m=\sqrt{e/(16\pi\varepsilon F)}$, where the two terms are equal, so the barrier falls by

$$2eFz_m=e\sqrt{\frac{eF}{4\pi\varepsilon}}=0.081\ \text{eV},$$

to 3.019 eV. Silicon is in fact a dielectric with relative permittivity near 11.7. This weakens the image force by the factor $(11.7-4.4)/(11.7+4.4)\approx0.45$ and would reduce the lowering to about 0.054 eV. The perfect-conductor value is kept below as a model input. Non-direct absorption is set, by choice, to 10% of direct absorption at 3.4 eV.

The yield is $2.3\times10^{-7}$ at 3.2 eV, $2.4\times10^{-4}$ at 3.4 eV and $4.7\times10^{-4}$ at 3.6 eV. The cube roots at the ends of this range are 0.0061 and 0.0777, so the chord reaches zero at

$$3.2-0.0061\times\frac{0.4}{0.0777-0.0061}\approx3.17\ \text{eV}.$$

A least-squares line through the whole range gives 3.146 eV. The table lists the errors of such fits relative to 3.019 eV. In the last column direct transitions still absorb light but do not emit.

| Fit window (eV) | Error (eV) | Error, direct emission off (eV) |
|---|---:|---:|
| 3.05–3.20 | +0.001 | −0.002 |
| 3.20–3.60 | +0.127 | −0.008 |
| 3.60–4.00 | −1.64 | −0.13 |
| 4.00–4.50 | −0.03 | −0.60 |

In the second window nearly all of the error comes from the new emission channel. Dividing the yield by the absorbed light, or even by $T/(1+\alpha\lambda)$, would not remove it. In the third window the channel is already open and $Y^{1/3}$ has flattened, so the line points far below the barrier. The intercept of such a flat line is poorly determined: an error of roughly an eV or more is meaningful, but its exact value depends on the wavevector sampling.

The small error in the fourth window is an accident, and its exact value also depends on the wavevector sampling. The chord from 4.0 to 4.3 eV extrapolates to about 2.0 eV and the one from 4.3 to 4.6 eV to about 3.4 eV; the fit averages over the bend. A plausible intercept is thus no proof of a sound fit.

The last column isolates the optical factor, and the tangent formula accounts for its sign. Between 4.0 and 4.3 eV, dividing the yield without direct emission by $x^3$ gives $s\approx-1.25$ eV$^{-1}$. At the midpoint $x=1.13$ eV, so the local error is $1.28\times(-1.25)/(3-1.41)\approx-1.0$ eV. The full window gives −0.60 eV because it also includes the recovery.

Changing the field does not cure the problem. From 0.1 to 0.4 MV/cm the true barrier falls by 0.057 eV, but the 3.2–3.6 eV fit falls by 0.019 eV, being held by the silicon onset. Extrapolated against $\sqrt F$ to zero field, it gives 3.17 eV, while the low window returns 3.10 eV.

For a silicon-dioxide-like barrier of 4.3 eV, the upper structure lies at the threshold itself. With a 10 nm film of index 1.5 and a fit from 4.4 to 4.9 eV, the error is only about +0.01 eV, or about +0.02 eV without direct emission. The factor $x^2$ is small here, and the direct channel opens close to the barrier. This result belongs to that window and does not cover wider ones.

### Beside real gate stacks

The barriers of 3.1 and 4.3 eV are rough values for hafnium oxide and silicon dioxide on silicon. The field of 0.2 MV/cm is low for a gate stack in operation. The band model gives an indirect gap of about 0.8 eV, against roughly 1.1 eV in silicon, and omits excitons and spin–orbit coupling, so positions are good to a few tenths of an eV and line shapes less. Real interfaces scatter electrons and weaken momentum conservation. Raising the non-direct share from 3% to 30% changes the 3.2–3.6 eV error only from +0.131 to +0.119 eV, but the assumed isotropic escape remains untested against a real interface. A semitransparent gate metal would add its own optical factor and possibly its own emission.

The low-window error of 0.001 eV is a property of the model, not an attainable accuracy. Band bending over the escape depth is estimated at 0.07 eV without screening, for an oxide permittivity of 20. For a sharp triangular barrier, without the rounding by the image force, the energy scale for tunnelling is 0.04 eV for an assumed mass of $0.2\,m_e$, and $k_BT$ at 300 K is 0.026 eV. For the smooth threshold law alone, curvature of the exact escape cone shifts a 3.2–3.6 eV fit by −0.007 eV; the shift is larger in the higher windows, where $u$ is no longer small beside $B$.

For a barrier near 3 eV, the fit should therefore end below the direct onset if the signal allows it. That is demanding: in this example, with a broadening of 0.05 eV, the yield at 3.2 eV is a thousand times smaller than at 3.4 eV. A broadening of 0.1 eV would cut this factor to less than a hundred, but would also let the direct onset leak into the low window. Where higher energies must be used, compare several windows and fields. A feature that stays in place while the barrier moves comes from something other than the barrier, such as the silicon, the gate, the optics of the stack or absorption in the oxide itself, and a line drawn across it does not measure the oxide barrier. The remaining values are in the numerical output.

## Computed results

```
Pseudopotential gaps Gamma, L, X: 3.39, 3.11, 3.91 eV
Indirect gap of model: 0.80 eV; basis error 0.048 eV
f-sum: 7.985 electrons per cell; static permittivity 11.57
Lower edge (steepest eps2): 3.14 eV; upper peak: 4.24 eV
Inputs: phi0 3.1 eV, film 10.0 nm, index 2.1, k 20.0
Inputs: field 0.2 MV/cm, escape depth 2.0 nm, T 300.0 K
Inputs: broadening 0.05 eV, non-direct share at 3.4 eV 0.1
Image lowering 0.081 eV; barrier at field 3.019 eV
hv(eV) eps2 alpha(1/nm) T fraction_above mean_final(eV) Y Y_nondirect
3.1 2.3 0.0066 0.550 0.0000 1.98 1.79e-08 1.79e-08
3.2 8.1 0.0232 0.542 0.0003 2.18 2.30e-07 1.91e-07
3.4 19.2 0.0569 0.526 0.2163 2.54 2.42e-04 1.63e-06
3.6 21.3 0.0724 0.548 0.2227 2.39 4.69e-04 5.84e-06
3.8 23.1 0.0815 0.544 0.2218 2.33 7.28e-04 1.39e-05
4.0 37.9 0.1265 0.482 0.1698 2.09 8.68e-04 2.26e-05
4.3 50.2 0.2378 0.391 0.1888 2.55 1.33e-03 3.46e-05
4.6 21.8 0.1985 0.474 0.2978 2.75 3.06e-03 8.30e-05
5.0 16.2 0.1633 0.640 0.5237 3.10 8.26e-03 2.31e-04
At upper peak: fraction above barrier 0.1438, mean final energy 2.45 eV
Direct-channel onset for barrier 2.8 eV: 3.293 eV
Direct-channel onset for barrier 3.1 eV: 3.351 eV
Direct-channel onset for barrier 4.3 eV: 4.369 eV
Steepest cube-root yield for barrier 2.8 eV: 3.30 eV
Steepest cube-root yield for barrier 3.1 eV: 3.33 eV
Minimum of T/(1+alpha*lam): 0.264 at 4.41 eV
Tangent at 3.4 eV, no direct emission: s 0.022 1/eV, numerical 3.020 eV, formula 3.020 eV
Fit 3.05-3.20 eV: threshold error +0.001 eV; direct emission off -0.002 eV
Fit 3.20-3.60 eV: threshold error +0.127 eV; direct emission off -0.008 eV
Fit 3.60-4.00 eV: threshold error -1.641 eV; direct emission off -0.128 eV
Fit 4.00-4.50 eV: threshold error -0.031 eV; direct emission off -0.603 eV
Non-direct share 0.03: error in 3.2-3.6 eV fit +0.131 eV
Non-direct share 0.1: error in 3.2-3.6 eV fit +0.127 eV
Non-direct share 0.3: error in 3.2-3.6 eV fit +0.119 eV
Field 0.1 MV/cm: true 3.043, low-window 3.044, 3.2-3.6 window 3.154 eV
Field 0.2 MV/cm: true 3.019, low-window 3.020, 3.2-3.6 window 3.146 eV
Field 0.4 MV/cm: true 2.986, low-window 2.987, 3.2-3.6 window 3.135 eV
Zero-field barrier: low window 3.102, 3.2-3.6 window 3.173 eV
Barrier 4.3 eV, film index 1.5, 10 nm, fit 4.4-4.9 eV, direct on: error +0.014 eV
Barrier 4.3 eV, film index 1.5, 10 nm, fit 4.4-4.9 eV, direct off: error +0.024 eV
Neglected cone curvature, 3.2-3.6 eV fit: -0.007 eV
Neglected band bending over escape depth, unscreened: 0.069 eV
Neglected tunnelling energy scale, mass 0.2 m_e: 0.042 eV
Neglected thermal energy kT: 0.0259 eV
```
